## Four-current Hohenberg–Kohn theorem: limits and scaling for a uniform gas

### Conventions and theorem

The metric is $(+,-,-,-)$ and the electron charge is $-e$. The static external potential is written in energy units,

$$V^\mu=(V^0,\mathbf V)=(-e\phi,\,-ec\mathbf A),\qquad j^\mu=(cn,\mathbf j),$$

where $n$ and $\mathbf j$ are the number density and the number current. The coupling energy is

$$\frac1c\int j^\mu V_\mu\,d^3r=\int\Big(nV^0-\frac1c\,\mathbf j\cdot\mathbf V\Big)d^3r .$$

One potential is taken from each gauge class, with $\nabla\cdot\mathbf V=0$. The premise is a minimum principle at fixed charge: the renormalised energy, measured from the vacuum, has the form $G[\Psi]+\frac1c\int j^\mu[\Psi]V_\mu$, and its minimum is reached by the nondegenerate ground state alone.

Let $V$ and $V'$ have different ground states $\Psi$ and $\Psi'$ with energies $E$ and $E'$. Using $\Psi$ as a trial state for $V'$ gives

$$E'<E+\frac1c\int j^\mu\,(V'_\mu-V_\mu)\,d^3r .$$

Exchanging the roles gives the same inequality with primes interchanged. If $j'^\mu=j^\mu$, the sum of the two reads $E+E'<E+E'$, a contradiction. Hence $j^\mu$ fixes the ground state up to gauge. On ground-state four-currents $F[j]=G[\Psi[j]]$ is therefore defined, and

$$E[j]=F[j]+\frac1c\int j^\mu V_\mu\,d^3r$$

is minimal at the true four-current. If $\mathbf V=0$ throughout the class of potentials, the inequality contains $n$ alone, and $n$ suffices.

### Model and dimensionless parameters

The model is a gas of independent Dirac electrons at zero temperature, with mean density $n_0=k_F^3/3\pi^2$ and a filled, unpolarised Fermi sphere. It is exposed to

$$V^0=V_0\cos qx,\qquad V_y=W\cos qx .$$

Its energy is counted from that of the vacuum in the same potential, so vacuum polarisation is not part of the model. The quantities $\hbar,m,c,k_F,q,V_0,W$ contain three independent dimensions and leave four dimensionless parameters:

$$x=\frac{\hbar k_F}{mc},\quad z=\frac{q}{2k_F},\quad v=\frac{V_0}{\varepsilon_F},\quad \rho=\frac{W}{V_0},\qquad \varepsilon_F=\frac{\hbar^2k_F^2}{2m}.$$

To second order in the potential the energy density must then be

$$e_2=-\tfrac14N_0\,(g_LV_0^2+g_TW^2),\qquad N_0=\frac{mk_F}{\pi^2\hbar^2}=\frac{3n_0}{2\varepsilon_F},$$

with functions $g_L(z,x)$ and $g_T(z,x)$. A term in $V_0W$ is odd in $k_y$ and integrates to zero.

### The two response functions

Let $h(\mathbf k)=\hbar c\,\boldsymbol\alpha\cdot\mathbf k+mc^2\beta$ and $E^2=(\hbar ck)^2+(mc^2)^2$. An added electron has transitions to positive-energy states and blocks vacuum transitions into its own state. Both contributions are contained in the resolvent

$$\frac1{E-h(\mathbf k')}=-\frac{E+h(\mathbf k')}{\hbar^2c^2(q^2\pm2\mathbf k\cdot\mathbf q)},\qquad \mathbf k'=\mathbf k\pm\mathbf q .$$

Transitions between two occupied states cancel in pairs, and poles are taken as principal values. With the projector $P=\frac12(1+h(\mathbf k)/E)$, the spin sums are

$$\mathrm{Tr}\,P(E+h')=\frac{4E^2\pm2\hbar^2c^2\,\mathbf k\cdot\mathbf q}{E},$$

$$\mathrm{Tr}\,P\alpha_y(E+h')\alpha_y=\hbar^2c^2\,\frac{4k_y^2\mp2\mathbf k\cdot\mathbf q}{E}.$$

Adding the two signs and averaging over angles, with $k=k_Ft$ and $\epsilon=\sqrt{1+x^2t^2}$, gives

$$g_L=\int_0^1\frac{dt}{\epsilon}\left[x^2t^2+(\epsilon^2-x^2z^2)\Lambda\right],$$

$$g_T=\frac{x^2}{2}\int_0^1\frac{dt}{\epsilon}\left[(t^2+z^2)\Lambda-t^2\right],\qquad \Lambda=\frac{t}{2z}\ln\left|\frac{t+z}{t-z}\right| .$$

Both functions are positive for $z>0$. Put $b=z/t$. For $b<1$, $\Lambda\ge1$, which makes both brackets positive. For $b>1$, $\Lambda=\sum_{k\ge0}b^{-2k-2}/(2k+1)$. This exceeds $b^{-2}$, so the bracket of $g_T$ is positive. It also gives $(b^2-1)\Lambda<1$, so the bracket of $g_L$, which equals $\Lambda+x^2t^2[1+(1-b^2)\Lambda]$, is positive.

The density and current amplitudes follow by differentiating the energy:

$$n_1=-N_0g_LV_0,\qquad j_1=cN_0g_TW .$$

The Legendre transform gives the quadratic part of the functional,

$$f_2=\frac{n_1^2}{4N_0g_L}+\frac{j_1^2}{4c^2N_0g_T}.$$

Adding the coupling $\frac12n_1V_0-\frac1{2c}j_1W$ and completing squares returns $e_2$ at these amplitudes. Positive $g_L$ and $g_T$ make this a minimum. The inequality used in the theorem also holds at this order: its left side minus its right side is $-\frac14N_0[g_L(V_0'-V_0)^2+g_T(W'-W)^2]$ per volume.

### Wave number: small and large $z$

For small $z$, integrate the term $\epsilon\Lambda$ by parts, using the antiderivative of $\Lambda$ that behaves as $t-z^2/3t$ for $t\gg z$. The result at fixed $x$ is

$$g_L=\sqrt{1+x^2}-\frac{z^2}{3}\left[\sqrt{1+x^2}+2x\,\mathrm{arsinh}\,x\right]+\dots$$

In $g_T$ the leading bracket is $4z^2/3$, hence

$$g_T=\tfrac23z^2\,x\,\mathrm{arsinh}\,x+\dots$$

A long-wave scalar potential thus meets a finite response, while the response to $V_y$ starts at $q^2$, as a response to the magnetic field must.

For large $z$, $\Lambda=t^2/z^2+t^4/3z^4+\dots$. The terms of order $z^0$ cancel in both functions, and

$$g_L=\frac{I_2+\frac23x^2I_4}{z^2}+\dots,\qquad g_T=\frac{2x^2I_4}{3z^2}+\dots,\qquad I_k=\int_0^1\frac{t^k}{\epsilon}\,dt .$$

Equating the leading small-$z$ and large-$z$ laws defines the crossovers

$$z_L^2=\frac{I_2+\frac23x^2I_4}{\sqrt{1+x^2}},\qquad z_T^4=\frac{xI_4}{\mathrm{arsinh}\,x}.$$

As $x\to0$ they tend to $z_L=1/\sqrt3$ and $z_T=5^{-1/4}$, that is 0.577 and 0.669. As $x\to\infty$, $z_L\to1/\sqrt6$, while $z_T^4\to1/(4\ln2x)$ falls logarithmically.

In the limit $x\to0$ at fixed $z$ the integrals close:

$$g_L\to\frac12+\frac{1-z^2}{4z}\ln\left|\frac{1+z}{1-z}\right|,$$

$$\frac{g_T}{x^2}\to\frac18\left[3z^2-1+\frac{(1-z^2)(1+3z^2)}{2z}\ln\left|\frac{1+z}{1-z}\right|\right].$$

Their expansions, with leading corrections, are:

| | $z\ll1$ | $z\gg1$ |
|---|---|---|
| $g_L$ | $1-\frac13z^2$ | $\frac1{3z^2}\left(1+\frac1{5z^2}\right)$ |
| $g_T/x^2$ | $\frac23z^2-\frac4{15}z^4$ | $\frac2{15z^2}\left(1+\frac2{7z^2}\right)$ |

Between these ends $g_T/x^2$ has a maximum of 0.312 at $z=$ 0.891.

### Relativity: small and large $x$

Expanding the coefficients of the previous section gives:

| | $x\ll1$ | $x\gg1$ |
|---|---|---|
| $g_L$, $z\to0$ | $1+\frac12x^2$ | $x+\frac1{2x}$ |
| $g_T/z^2$, $z\to0$ | $\frac23x^2\left(1-\frac16x^2\right)$ | $\frac23x\left(\ln2x+\frac1{4x^2}\right)$ |
| $z^2g_L$, $z\to\infty$ | $\frac13+\frac1{30}x^2$ | $\frac x6+\frac1{3x}$ |
| $z^2g_T$, $z\to\infty$ | $\frac2{15}x^2-\frac1{21}x^4$ | $\frac x6-\frac1{6x}$ |

For $x\ll1$ the current response carries a factor $x^2$ relative to the density response. For $x\gg1$ and short waves the two leading terms are equal, so density and current enter $F$ with the same stiffness.

The long-wave asymptotes of $g_L$ meet at $x=1$, which corresponds to a density of 5.87 × 10²⁹ cm$^{-3}$. For $g_T$ the local exponent $d\ln g_T/d\ln x=1+x/(\sqrt{1+x^2}\,\mathrm{arsinh}\,x)$ runs from 2 to 1. It passes $\frac32$ at $x=$ 3.32.

### Amplitudes: small and large $v$ and $\rho$

To follow $v$ beyond second order, set $W=0$ and let $z\to0$ and $x\to0$ at fixed $v$. The gas is then locally uniform:

$$\frac{n}{n_0}=\left(\frac{\mu-V_0\cos qx}{\varepsilon_F}\right)^{3/2},$$

with $n=0$ where the bracket is negative. Conservation of the mean density fixes $\mu$. For small $v$, $\mu=\varepsilon_F(1-v^2/8)$ and

$$\frac n{n_0}=1-\frac32v\cos qx+\frac3{16}v^2\cos2qx+\dots$$

The second harmonic is $v/8$ of the first in magnitude. The density first reaches zero at the crests when $\mu=V_0$. The mean of $(1-\cos\theta)^{3/2}$ is $8\sqrt2/3\pi$, so this crossover lies at

$$v_*=\left(\frac{3\pi}{8\sqrt2}\right)^{2/3},$$

or 0.885. For $v\gg1$ the gas occupies separate sheets around the minima. Writing $\mu=-V_0+\delta$ and expanding the cosine to fourth order about a minimum gives

$$\delta=\delta_0\left(1-\frac{\delta_0}{48V_0}\right),\qquad \delta_0=\frac{4\,\varepsilon_F\,v^{1/4}}{(3\sqrt2)^{1/2}} .$$

The ratio $\rho$ decides which component of the four-current carries the energy. At second order the shares are in the ratio $\rho^2g_T/g_L$ and are equal at

$$\rho_*=\sqrt{g_L/g_T}.$$

For $\rho\ll\rho_*$ the energy is that of the density response with relative correction $(\rho/\rho_*)^2$. For $\rho\gg\rho_*$ it is that of the current response with relative correction $(\rho_*/\rho)^2$. At small $z$ and $x$, $\rho_*=\sqrt{3/2}/(xz)$ to leading order. The limit $\rho=0$ is the case in which $n$ alone suffices.

### Numbers for a model metal line

The conduction electrons of a model metal line are represented by the gas above, with free-electron mass and an assumed density of 10²³ cm$^{-3}$. The assumed period is 1 nm, the assumed scalar amplitude 0.1 eV, and the assumed magnetic-field amplitude 1 T. Since $B_z=\partial_xA_y$, the vector amplitude is $W=ecB/q$ with a suitable choice of phase. The response functions are evaluated from their full integrals.

| Quantity | Value |
|---|---|
| $k_F$ | 14.4 nm$^{-1}$ |
| $\varepsilon_F$ | 7.86 eV |
| $x$ | 0.00555 |
| $z$ | 0.219 |
| $v$ | 0.0127 |
| $W$ | 0.0477 eV |
| $g_L$ | 0.984 |
| $g_T$ | 9.62 × 10⁻⁷ |
| $\lvert n_1\rvert/n_0$ | 0.0188 |
| $ej_1$ | 4.21 × 10¹⁰ A m$^{-2}$ |
| energy gain per electron, density part | 4.70 × 10⁻⁴ eV |
| energy gain per electron, current part | 1.05 × 10⁻¹⁰ eV |
| $\rho$ | 0.477 |
| $\rho_*$ | 1010 |

The model lies below the crossovers in $x$, $z$, $v$ and $\rho$. The small-$z$, small-$x$ expansions therefore apply, and they reproduce both integrals to within one part in a thousand. At the same period and scalar amplitude, the current part would equal the density part at a magnetic amplitude of 2120 T. In the long-wave limit, a scalar amplitude of 6.96 eV would empty the crests.